\section*{Peak position and width of a current transient's logarithmic derivative}

\section*{Question}

I am analysing how the drain current of a GaN transistor recovers after an off-state pulse. The current is measured at low drain bias while a trap releases its electrons. I was told to plot $dI/d(\log_{10}t)$ and to read the trap lifetime from the position of the peak. I was also told that one exponential gives a peak with a full width at half maximum of about 1.06 decades.

I cannot derive either statement. The ordinary derivative of an exponential recovery is largest at $t=0$ and then only falls, so where does a peak come from? Why does its width not depend on the lifetime? And if my measured peak is wider, what could that mean?

\section*{Answer}

\subsection*{From the trap to a single exponential}

Let $f$ be the fraction of traps holding an electron, $r$ the emission rate of a filled trap and $c$ the capture rate of an empty one. Take both rates as constant during the transient. Filled traps lose electrons and empty traps gain them, so
\begin{equation}
\frac{df}{dt}=-rf+c(1-f)=-(r+c)\left(f-f_\infty\right),\qquad f_\infty=\frac{c}{r+c}.
\end{equation}
The difference $f-f_\infty$ therefore decays at the rate $r+c$. With $f(0)=f_0$,
\begin{equation}
f(t)=f_\infty+(f_0-f_\infty)\,\mathrm e^{-t/\tau},\qquad \tau=\frac{1}{r+c}.
\end{equation}
This relaxation time $\tau$ is what ``trap lifetime'' must mean here. It equals the emission time $1/r$ if recapture is negligible.

Trapped electrons reduce the channel current. If the reduction is linear, $I=I_0-Bf$ with $B>0$, then
\begin{equation}
I(t)=I_\infty-A\,\mathrm e^{-t/\tau},\qquad I_\infty=I_0-Bf_\infty,\qquad A=B(f_0-f_\infty).
\end{equation}
Recovery has $A>0$. If the traps are filling instead, $f_0<f_\infty$ and $A<0$.

\subsection*{Where the peak comes from}

Since $\log_{10}t=\ln t/\ln 10$ and $d(\ln t)=dt/t$, the chain rule gives
\begin{equation}
\frac{dI}{d(\log_{10}t)}=\ln 10\;t\,\frac{dI}{dt}
=A\ln 10\;\frac{t}{\tau}\,\mathrm e^{-t/\tau}.
\label{eq:slope}
\end{equation}
The constant $I_\infty$ has dropped out. The factor $t$ is the answer to your first puzzle. A small step of fixed size on a logarithmic axis lasts for a time proportional to $t$. At early times the current changes fastest, but each step is too short for much to happen. At late times each step is long, but little charge is left to release.

Put $x=t/\tau$ and $u=\ln x$. The shape is
\begin{equation}
s(u)=x\,\mathrm e^{-x}=\exp\left(u-\mathrm e^{u}\right),\qquad
\frac{ds}{du}=(1-\mathrm e^{u})\,s=(1-x)\,s .
\end{equation}
Because $s>0$, the slope is positive for $x<1$ and negative for $x>1$. There is one maximum, at $x=1$:
\begin{equation}
t_{\rm peak}=\tau,\qquad
\left|\frac{dI}{d(\log_{10}t)}\right|_{\rm peak}=|A|\,\frac{\ln 10}{\mathrm e}\approx 0.847\,|A|\ \text{per decade}.
\end{equation}
For filling, $A<0$ turns the peak into a trough at the same place. The peak time is not the half-recovery time, which follows from $\mathrm e^{-t/\tau}=1/2$ and is $\tau\ln 2$.

\subsection*{The width}

The maximum of $s$ is $1/\mathrm e$, so the half-height points satisfy
\begin{equation}
x\,\mathrm e^{-x}=\frac{1}{2\mathrm e}.
\label{eq:half}
\end{equation}
The left side rises from zero to $1/\mathrm e$ on $0<x<1$ and falls back towards zero for $x>1$. It crosses half height once on each side. Multiplying by $-1$ gives $(-x)\mathrm e^{-x}=-1/(2\mathrm e)$. This is the defining equation $W\mathrm e^{W}=z$ of the Lambert function, with $W=-x$ and $z=-1/(2\mathrm e)$. Its two real branches give
\begin{equation}
x_1=-W_0\!\left(-\frac{1}{2\mathrm e}\right)=0.23196,\qquad
x_2=-W_{-1}\!\left(-\frac{1}{2\mathrm e}\right)=2.67835 .
\end{equation}
You can check them without knowing that function. The logarithm of \eqref{eq:half} is $\ln x-x=-(1+\ln 2)=-1.69315$, and
\begin{align}
\ln 0.23196-0.23196&=-1.46119-0.23196=-1.69315,\\
\ln 2.67835-2.67835&=0.98520-2.67835=-1.69315 .
\end{align}
As $\ln x-x$ has the same value at both points, $\ln x_2-\ln x_1=x_2-x_1$. The width in decades is then
\begin{equation}
w=\log_{10}\frac{x_2}{x_1}=\frac{x_2-x_1}{\ln 10}
=\frac{2.44639}{2.30259}\approx 1.062 .
\end{equation}
This is the 1.06 decades you were told. The half-height times are $x_1\tau$ and $x_2\tau$, so $\tau$ cancels from their ratio. Changing the lifetime slides the curve along the logarithmic axis without stretching it, and changing $A$ scales it vertically.

As an independent check, I integrated the rate equation numerically without recapture and differentiated the resulting current against $\log_{10}t$. The peak came at $1.00001\,\tau$ and the width was 1.0625 decades.

\subsection*{What else the shape tells you}

The peak is not symmetric. At equal logarithmic distances $a>0$ from the maximum,
\begin{equation}
\ln s(a)-\ln s(-a)=(a-\mathrm e^{a})-(-a-\mathrm e^{-a})=2(a-\sinh a)<0 ,
\end{equation}
so the late side is lower and reaches half height sooner. The early side takes 0.635 decades and the late side 0.428. In the limits, $s\approx x$ for $x\ll1$, whereas for $x\gg1$ the exponential cuts the curve off.

The area gives the amplitude. Since $du=dx/x$,
\begin{equation}
\int_{-\infty}^{\infty}A\,s\,du=A\int_0^\infty \mathrm e^{-x}\,dx=A .
\end{equation}
Plotting per decade multiplies the height by $\ln10$ and divides the horizontal extent by $\ln10$, so the area is still $A$.

A late clock is a useful second case. Suppose that time zero is set a delay $t_d$ after recovery began, so your clock reads $t'=t-t_d$. Then
\begin{equation}
I=I_\infty-\left(A\,\mathrm e^{-t_d/\tau}\right)\mathrm e^{-t'/\tau}.
\end{equation}
A plot against $\log_{10}t'$ still peaks at $t'=\tau$ with the same width, but its height and area are smaller by $\mathrm e^{-t_d/\tau}$. This holds for one exponential. With several, the delay reduces the fast components most.

A width near 1.06 decades is necessary for a single exponential but does not prove one. The width uses just the maximum and two other points, and a different curve can pass through all three. Compare the whole measured curve with \eqref{eq:slope}.

\subsection*{Numbers for a GaN transistor}

Take an acceptor-like electron trap, neutral when empty, at a depth $E_a=0.55$ eV below the conduction band. Its capture cross-section is $\sigma=10^{-15}$ cm$^2$ and the electron mass is $m=0.20\,m_e$. These are rough typical values.

In equilibrium, capture balances emission: $rf=c(1-f)$. With a degeneracy ratio of one, $f/(1-f)=\exp[(E_F-E_t)/kT]$, where $E_F$ is the Fermi energy and $E_t$ the trap level. Hence $r=c\exp[(E_t-E_F)/kT]$. The capture rate is $\sigma$ times the flux of band electrons. For a non-degenerate band with density of states $g(E)$, speed $v(E)$ and $E$ measured from the band edge $E_c$,
\begin{equation}
c=\sigma\int_0^\infty v\,g\,\mathrm e^{-(E_c+E-E_F)/kT}dE
\quad\Rightarrow\quad
r=\sigma\,\mathrm e^{-E_a/kT}\int_0^\infty v\,g\,\mathrm e^{-E/kT}dE,
\end{equation}
because $E_a=E_c-E_t$. For a parabolic band,
\begin{equation}
v\,g=\sqrt{\frac{2E}{m}}\;\frac{(2m)^{3/2}\sqrt E}{2\pi^2\hbar^3}=\frac{2mE}{\pi^2\hbar^3}.
\end{equation}
The remaining integral is $\int_0^\infty E\,\mathrm e^{-E/kT}dE=(kT)^2$, so
\begin{equation}
r=\sigma\,\frac{2m(kT)^2}{\pi^2\hbar^3}\,\mathrm e^{-E_a/kT}.
\end{equation}
At 300 K, $kT=0.02585$ eV. The prefactor is $5.40\times10^{10}$ s$^{-1}$ and the exponential is $5.76\times10^{-10}$. Their product is $r=31.1$ s$^{-1}$. Without recapture, $\tau=1/r=32.15$ ms. The half-height times are $0.232\times32.15=7.5$ ms and $2.678\times32.15=86$ ms, while half the recovery is over at 22.3 ms.

At 400 K, with the trap parameters held fixed, $\tau$ is 0.089 ms. On a clock started at the end of the pulse, samples beginning at 0.1 ms would then miss the maximum.

For the current, let the sheet density be $n_s=8\times10^{12}$ cm$^{-2}$ and the initial trapped density $n_t=2\times10^{11}$ cm$^{-2}$, spread along the whole channel. Assume that each trapped electron removes one channel electron. In a real device the gate or substrate can take part of the balancing charge, which makes $A$ smaller. With $\delta=n_t/n_s=0.025$, constant mobility and contacts in series,
\begin{equation}
I=\frac{V}{R_c+R_{\rm ch}/(1-\delta f)}
\approx\frac{V}{R_c+R_{\rm ch}+R_{\rm ch}\delta f}
\approx I_\infty\left(1-\frac{R_{\rm ch}}{R_c+R_{\rm ch}}\,\delta f\right).
\end{equation}
Both approximations keep first order in $\delta$, and $I_\infty=V/(R_c+R_{\rm ch})$ because the traps end up empty.

A mobility of 1500 cm$^2$/Vs and a channel length of 5000 nm give $R_{\rm ch}=2.601$ ohm mm. With $R_c=1.00$ ohm mm and $V=0.20$ V, $I_\infty=0.20/3.601$ A/mm, or 55.5 mA/mm. Starting from full traps,
\begin{equation}
A=55.5\times0.025\times\frac{2.60}{3.60}\approx1.00\ \text{mA/mm},
\end{equation}
and the peak height is $0.847\times1.00\approx0.85$ mA/mm per decade. Keeping the full circuit formula moves the peak to $0.995\,\tau$ and makes the width 1.065 decades, so linearity is a good approximation for this small $\delta$.

\subsection*{If your peak is wider or displaced}

\textbf{Spread of trap energies.} Suppose the trap depths have a Gaussian spread of standard deviation 0.020 eV at 300 K. Then $\ln\tau$ has standard deviation $\sigma_u=0.020/0.02585=0.77$, and the measured curve is an average of shifted copies of $s$. Its width becomes 1.35 decades. Its peak lies at 0.83 times the lifetime of the central energy.

The direction of the shift follows from the asymmetry. Near the maximum, $s\approx\mathrm e^{-1}(1-u^2/2-u^3/6)$, so $s''(0)=s'''(0)=-1/\mathrm e$. To leading order in a small spread, the averaged curve has zero slope where $s''(0)u+s'''(0)\sigma_u^2/2=0$. This gives $u=-\sigma_u^2/2$, which is earlier than the central lifetime. The spread here is too large for that estimate to give the shift accurately.

\textbf{Electric field.} An electron can be thermally raised part of the way and tunnel through the rest of the barrier. At an energy $E$ below the band edge in a field $F$, the semiclassical exponent for a triangular barrier is
\begin{equation}
S(E)=\frac{2}{\hbar}\int_0^{E/qF}\!\sqrt{2m(E-qFx)}\,dx
=\frac{4\sqrt{2m}\,E^{3/2}}{3\hbar qF},
\end{equation}
where $x$ is now distance and $q$ the elementary charge. Weighting each energy by the thermal gain $\mathrm e^{E/kT}$ gives an estimated rate factor
\begin{equation}
\Gamma(F)=1+\int_0^{E_a}\frac{dE}{kT}\,\mathrm e^{E/kT-S(E)} .
\end{equation}
This estimate is one-dimensional: every electron is taken to leave straight along the field. It also leaves out lattice relaxation at the trap. The peak position and width given next include only the field of the trapped charge; other fields in the device can be far larger. The field that confines the channel electrons is of order $qn_s/\varepsilon=1.6$ MV/cm, and a trap that feels a sizeable part of it has a lifetime shorter by orders of magnitude and also a different width.

With relative permittivity 9.0, the field of a smooth sheet of trapped charge is at most $qn_t/\varepsilon=0.040$ MV/cm, for which $\Gamma=1.59$. Real trapped electrons are separate point charges, so some traps feel a larger field than this and others a smaller one. Taking the smooth-sheet value at the start and letting it fall in proportion to $f$ gives a peak at $0.68\,\tau$ and a width of 1.19 decades, where $\tau$ is the zero-field lifetime. If electrons leave equally in all directions and only the field component along each path helps, the initial factor falls from 1.59 to 1.16 and the width from 1.19 to 1.10 decades. Even these lower numbers are too high, because the factor $\mathrm e^{-S}$ is valid only for $S\gg1$, and at 0.040 MV/cm two thirds of $\Gamma-1$ comes from energies with $S<1$. The exponent $E/kT-S(E)$ has the maximum value $(qF\hbar)^2/[24m(kT)^3]$, which is only 0.015 at this field. For a short-range neutral trap, the exact thermal weight of the band states at the trap, obtained from the Airy-function solutions in a uniform field, changes by the factor $\exp\{(qF\hbar)^2/[24m(kT)^3]\}=1.015$. With this factor the fading field gives a peak at $0.994\,\tau$ and a width of 1.068 decades. Because the exponent is quadratic in $F$, the same fading field matters more when it adds to a static one: on top of a parallel 0.5 MV/cm, which alone raises the rate about tenfold, the width becomes 1.19 decades. A constant field, equal for all traps, would multiply $r$ by a constant and leave the width alone, so the broadening in this estimate comes from the fading of the field. Static fields that differ from trap to trap would also broaden the peak, because they give the traps different lifetimes. For example, a static 0.10 MV/cm alone gives an exact factor of 1.10 and a lifetime of $32.15/1.096=29.3$ ms; the semiclassical formula, again outside its range, would give $\Gamma=2.55$.

A centre that is positive when empty needs another correction. Its barrier $-q^2/(4\pi\varepsilon x)-qFx$ has its top at $x_0=\sqrt{q/(4\pi\varepsilon F)}$, where both terms are equal. The top is lowered by $2qFx_0=\sqrt{q^3F/(\pi\varepsilon)}$. At 0.040 MV/cm this Poole--Frenkel lowering is 0.051 eV, a rate factor of about 7 for emission straight along the field. The lowering is smaller in oblique directions. Averaging over all directions, with no gain for emission against the field, leaves a factor of about 2.5. It does not apply to the neutral-when-empty trap assumed here.

\textbf{Recapture.} Write $c=\sigma\bar v n$, with $n$ the free-electron density at the trap and $\bar v=\sqrt{8kT/(\pi m)}$ the mean thermal speed. Capture equals emission at $n_1=r/(\sigma\bar v)=1.3\times10^9$ cm$^{-3}$, so $\tau=1/[r(1+n/n_1)]$. At constant $n=0.1\,n_1$ the peak comes 9\% earlier than $1/r$, with unchanged width. The trap must therefore lie in a well-depleted region if you want to read $1/r$ from the peak.

\textbf{Heating and drift speed.} With a rough thermal resistance of 10 K mm/W, the low-bias power heats the channel by 0.11 K and shortens $\tau$ by 0.9\%. The drift speed is 3\% of a rough saturation velocity of $1.5\times10^7$ cm/s, so the low-field mobility is a reasonable choice.

\subsection*{How far to trust this for your device}

The channel parameters are in the usual range for GaN transistors, but the initial current loss of about 1.8\% is small compared with pronounced current collapse. More trapped charge makes both the circuit nonlinearity and the fading field more important. Trapping can also be concentrated near the drain side of the gate, instead of uniform as assumed here. The same trapped charge in a shorter length gives a larger local field and a larger local loss of channel electrons, so the corrections computed above can then be much too small. Of the effects computed here, the assumed spread of trap energies broadens the peak most, from 1.06 to 1.35 decades. The fading field of the trapped charge alone gives only about 1.07 decades for this neutral trap, but about 1.19 decades when it adds to a static field of 0.5 MV/cm. A wide peak therefore does not by itself tell you which assumption has failed. The numerical output below collects the main values used here.

\section*{Numbers as computed}
\begin{verbatim}
UNIVERSAL SHAPE
early half-height point t/tau: 0.23196
late half-height point t/tau: 2.67835
ratio of half-height times: 11.547
full width at half maximum: 1.0625 decades
early side, late side: 0.6346, 0.4279 decades
peak height / amplitude: 0.8471 per decade
numerical peak time / tau: 1.00001
numerical width: 1.0625 decades
INPUTS (rough typical values)
temperature: 300 K
trap depth: 0.55 eV
capture cross-section: 1.0e-15 cm2
electron mass ratio: 0.20
relative permittivity: 9.0
channel sheet density: 8.0e+12 cm^-2
initial trapped density: 2.0e+11 cm^-2
mobility: 1500 cm2/Vs
channel length: 5000 nm
both contacts: 1.00 ohm mm
drain voltage: 0.20 V
EXAMPLE RESULTS
emission rate: 31.11 s^-1
trap lifetime at 300 K: 32.15 ms
half-recovery time: 22.28 ms
early half-height time: 7.46 ms
late half-height time: 86.11 ms
lifetime at 400 K: 0.0886 ms
channel resistance: 2.601 ohm mm
final current: 55.55 mA/mm
current amplitude A: 1.0030 mA/mm
peak slope: 0.8496 mA/mm per decade
NEGLECTED EFFECTS
full circuit, peak time / tau: 0.9949
full circuit, width: 1.0647 decades
thermal resistance: 10 K mm/W
self-heating: 0.111 K
lifetime ratio, heated/unheated: 0.9914
saturation velocity: 1.5e+07 cm/s
low-field drift speed / saturation: 0.0289
density where capture = emission: 1.29e+09 cm^-3
trap energy spread (std. dev.): 0.020 eV
with spread, peak time / tau: 0.832
with spread, width: 1.353 decades
largest field of trapped sheet: 0.0402 MV/cm
initial tunnelling rate factor: 1.591
fading field, peak time / tau: 0.678
fading field, width: 1.190 decades
static test field: 0.10 MV/cm
static-field tunnelling rate factor: 2.55
Poole-Frenkel lowering if charged: 0.0507 eV
Poole-Frenkel rate factor if charged: 7.12
\end{verbatim}
